# Zero-temperature-coefficient bias from a two-cell MOSFET

**Model.** Two identical cells of an n-channel power MOSFET share $V_{GS}$ and $V_{DS}$, with the source as reference. One cell is at $T_c$, the other at $T_h>T_c$. Premises:

- mobility $\mu\propto T^{-k}$ with $k>0$, so the gain factor is $\beta=\beta_0(T/T_0)^{-k}$;
- threshold $V_T=V_{T0}-\kappa(T-T_0)$ with $\kappa>0$;
- slope factor $n$ independent of $T$;
- strong inversion, taken here as $V_{GS}-V_T>10\,nk_BT/q$;
- saturation, $V_{DS}\ge (V_{GS}-V_T)/n$, where
$$I_D=\frac{\beta}{2n}(V_{GS}-V_T)^2 .$$

## Closed solution for k = 2

Define $V_Z=V_{T0}+\kappa T_0$. Then $V_{GS}-V_T=V_{GS}-V_Z+\kappa T$, and
$$I_D=\frac{\beta_0T_0^2}{2n}\left(\kappa+\frac{V_{GS}-V_Z}{T}\right)^2 .$$

The bracket is positive in strong inversion. Hence, for any pair $T_c<T_h$:

- $V_{GS}<V_Z$: the hot cell carries more current;
- $V_{GS}=V_Z$: both carry $I_Z=\beta_0\kappa^2T_0^2/(2n)$;
- $V_{GS}>V_Z$: the hot cell carries less current.

**Numbers.** Given: $\kappa$ = 5 mV/K, $T_c=T_0$ = 300 K, $T_h$ = 400 K. Assumed: $V_{T0}$ = 3 V, $n$ = 1.2, $\beta_0$ = 2 A/V² per cell, $V_{DS}$ = 10 V. Then $V_Z$ = 4.50 V.

| $V_{GS}$ (V) | $I_D(T_c)$ (A) | $I_D(T_h)$ (A) |
|---|---|---|
| 4 | 0.833 | 1.05 |
| 4.50 | 1.88 | 1.88 |
| 5 | 3.33 | 2.93 |

At $V_Z$ the overdrive is $\kappa T$, which is 48.4 times $nk_BT/q$ at every $T$.

## Comparison with the general statement

For any $k$ in saturation,
$$\frac{1}{I_D}\frac{\partial I_D}{\partial T}=\frac{2\kappa}{V_{GS}-V_T}-\frac{k}{T}.$$
The zero lies at
$$V_{GS}^*(T)=V_T(T)+\frac{2\kappa T}{k}=V_Z+\kappa T\left(\frac2k-1\right).$$
This is independent of $T$ if and only if $k=2$, and then it equals $V_Z$, as in the two-cell solution.

For other $k$ the two cells still have a crossing voltage. Equating the square roots of their currents gives
$$V_\times=V_Z+\kappa\,\frac{T_h^{1-k/2}-T_c^{1-k/2}}{T_c^{-k/2}-T_h^{-k/2}} .$$
As $T_h\to T_c=T$, the fraction tends to $T(2/k-1)$, so $V_\times\to V_{GS}^*(T)$.

With an assumed $k=3/2$:

- $V_{GS}^*(T_c)$ = 5.00 V;
- $V_{GS}^*(T_h)$ = 5.17 V;
- $V_\times$ = 5.08 V.

The crossing lies between the two local values. Rolle's theorem gives the reason: equal currents at $T_c$ and $T_h$ require $\partial I_D/\partial T=0$ at some temperature between them.

## Linear region

For $0<V_{DS}<(V_{GS}-V_T)/n$,
$$I_D=\beta\left[(V_{GS}-V_T)V_{DS}-\frac n2V_{DS}^2\right].$$
At fixed $V_{GS}$ and $V_{DS}$, $\partial I_D/\partial T=0$ requires
$$\kappa=\frac kT\left(V_{GS}-V_T-\frac{nV_{DS}}2\right),$$
so
$$V_{GS}^*=V_T+\frac{nV_{DS}}2+\frac{\kappa T}{k}
=V_Z+\frac{nV_{DS}}2+\kappa T\left(\frac1k-1\right).$$

- The bias is in the linear region if $V_{DS}<2\kappa T/(nk)$. At equality it joins the saturation result.
- A point common to all $T$ now needs $k=1$.
- For $k=2$ and $V_{DS}$ = 0.5 V, the bias is 4.05 V at $T_c$ and 3.80 V at $T_h$.

## Thermal stability for k = 2

Give each cell heat capacity $C$ and thermal resistance $R$ to a common sink at $T_s$, with no heat flow between cells. In saturation, $\delta=T_h-T_c$ obeys
$$C\frac{d\delta}{dt}=V_{DS}\,[I_D(T_h)-I_D(T_c)]-\frac{\delta}{R}.$$

**At or above $V_Z$.** The bracket is zero or negative, so $\delta$ decays at least as fast as $e^{-t/RC}$. The bias $V_{GS}\ge V_Z$ is sufficient for stability against a temperature difference.

**Below $V_Z$.** Set $w=V_Z-V_{GS}$ with $0<w<\kappa T$, and let both cells start near a common steady temperature $T$. Then $T-T_s=RV_{DS}I_D(T)$. A small $\delta$ grows if $RV_{DS}\,\partial I_D/\partial T>1$, that is, if
$$T-T_s>\frac{T(\kappa T-w)}{2w}.$$

At $T$ = 400 K and $V_{GS}$ = 3.2 V, growth needs a rise above 108 K, hence a sink below 292 K.

Since $T_s>0$, growth requires $w>\kappa T/3$. Thus $V_Z$ marks the sign change of the electrothermal feedback, while the onset of growth lies at a lower gate voltage.